# Classical harmonic transition temperature between two stable oxide polymorphs: a program that tests the result

```python
"""
Classical harmonic transition between two dynamically stable polymorphs.
Result under test: T_c = dE / (k_B L), L = sum ln(w_A) - sum ln(w_B) > 0.
A: low-energy phase; B: high-energy phase; dE = E_B - E_A (static).
w: phonon angular frequencies; all sums are per formula unit (f.u.).
The example uses flat bands and round model parameters, roughly in the
regime of monoclinic (A) and tetragonal (B) zirconia.
Additional checks size quantum, anharmonic, expansion, surface, pressure
and electric-field effects, each taken separately.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

# Phase-space quadrature, in units with hbar = k_B = 1.
def grid_free_energy(stiffness, masses, temperature):
    grid = np.linspace(-9.0, 9.0, 241)
    softest = np.linalg.eigvalsh(stiffness)[0]
    x = grid * np.sqrt(temperature / softest)
    x1, x2 = np.meshgrid(x, x, indexing="ij")
    potential = 0.5 * (stiffness[0, 0] * x1**2 + stiffness[1, 1] * x2**2
                       + 2 * stiffness[0, 1] * x1 * x2)
    partition = np.exp(-potential / temperature).sum() * (x[1] - x[0])**2
    for mass in masses:
        p = grid * np.sqrt(mass * temperature)
        weight = np.exp(-p**2 / (2 * mass * temperature))
        partition *= weight.sum() * (p[1] - p[0]) / (2 * np.pi)
    return -temperature * np.log(partition)

def mode_frequencies(stiffness, masses):
    root_mass = np.sqrt(np.asarray(masses))
    dynamical = stiffness / np.outer(root_mass, root_mass)
    return np.sqrt(np.linalg.eigvalsh(dynamical))

K_A = np.array([[3.0, -0.8], [-0.8, 2.0]])
K_B = np.array([[1.5, 0.4], [0.4, 1.2]])
test_masses = [1.0, 2.7]
test_gap = 1.7
test_L = np.log(mode_frequencies(K_A, test_masses)).sum()
test_L -= np.log(mode_frequencies(K_B, test_masses)).sum()

def grid_difference(T):
    return (test_gap + grid_free_energy(K_B, test_masses, T)
            - grid_free_energy(K_A, test_masses, T))

grid_Tc = brentq(grid_difference, 1.0, 8.0)
formula_Tc = test_gap / test_L
assert abs(grid_Tc / formula_Tc - 1) < 1e-7
step = 1e-3 * grid_Tc
grid_entropy = -(grid_difference(grid_Tc + step)
                 - grid_difference(grid_Tc - step)) / (2 * step)
assert abs(grid_Tc * grid_entropy / test_gap - 1) < 1e-6
# With the stiffer phase also higher in energy, no crossing is found.
for T in np.linspace(0.2, 20.0, 25):
    reverse = (test_gap + grid_free_energy(K_A, test_masses, T)
               - grid_free_energy(K_B, test_masses, T))
    assert reverse > 0

# Periodic chains: translation removal, determinant and mass cancellation.
def ring_stiffness(first, second, next_neighbour, cells=12):
    size = 2 * cells
    matrix = np.zeros((size, size))
    for i in range(size):
        bonds = [(1, first if i % 2 == 0 else second),
                 (2, next_neighbour)]
        for distance, spring in bonds:
            j = (i + distance) % size
            matrix[i, i] += spring
            matrix[j, j] += spring
            matrix[i, j] -= spring
            matrix[j, i] -= spring
    return matrix

ring_A = ring_stiffness(3.0, 2.0, 0.4)
ring_B = ring_stiffness(1.4, 2.2, 0.2)
minor_A = np.linalg.slogdet(ring_A[1:, 1:])[1]
minor_B = np.linalg.slogdet(ring_B[1:, 1:])[1]
determinant_L = 0.5 * (minor_A - minor_B)
for pair in ([1.0, 3.0], [2.5, 0.7]):
    root_mass = np.sqrt(np.tile(pair, 12))
    log_sums = []
    for matrix in (ring_A, ring_B):
        squares = np.linalg.eigvalsh(matrix / np.outer(root_mass, root_mass))
        assert abs(squares[0]) < 1e-10 and squares[1] > 1e-4
        log_sums.append(0.5 * np.log(squares[1:]).sum())
    assert abs(log_sums[0] - log_sums[1] - determinant_L) < 1e-9

# Three-dimensional soft valley; s = w_s / (c Q).
def valley_log_mean(s):
    return quad(lambda t: 1.5 * t**2 * np.log(s**2 + t**2),
                0, 1, epsabs=1e-11, limit=200)[0]

valley_mean = valley_log_mean(0.01)
assert abs(valley_mean + 1 / 3) < 2e-4

# Worked example; energies in eV and temperatures in K.
k_B = const.k / const.e
dE = 0.070
modes_A = np.array([16, 20, 26, 32, 40, 48, 58, 68, 80]) * 1e-3
modes_B = np.array([15, 19, 20, 30, 38, 46, 56, 66, 82]) * 1e-3
soft_index = 2
log_ratios = np.log(modes_A / modes_B)
L = log_ratios.sum()
assert L > 0 and min(modes_A.min(), modes_B.min()) > 0
Tc = dE / (k_B * L)

# Quantum free energy by explicit summation over oscillator levels.
levels = np.arange(4000) + 0.5
def quantum_free_energy(modes, T):
    total = 0.0
    for energy in modes:
        excitation = (levels - 0.5) * energy / (k_B * T)
        total += energy / 2 - k_B * T * np.log(np.exp(-excitation).sum())
    return total

def quantum_difference(T):
    return (dE + quantum_free_energy(modes_B, T)
            - quantum_free_energy(modes_A, T))

quantum_Tc = brentq(quantum_difference, 0.5 * Tc, 1.5 * Tc)
square_difference = (modes_A**2).sum() - (modes_B**2).sum()
quantum_shift = -square_difference / (24 * k_B**2 * Tc * L)
assert abs((quantum_Tc - Tc) / quantum_shift - 1) < 0.03
zero_point_change = 0.5 * (modes_B.sum() - modes_A.sum())
assert abs(quantum_difference(5.0) - dE - zero_point_change) < 1e-8

# Thermal expansion: rough bulk modulus, volumes and Grueneisen parameters.
bulk_modulus = 200e9
volume_A, volume_B = 0.0350, 0.0335  # nm^3 per f.u.
gamma_A, gamma_B = 1.2, 1.5
elastic_A = bulk_modulus * volume_A * 1e-27 / const.e
elastic_B = bulk_modulus * volume_B * 1e-27 / const.e
mode_count = len(modes_A)

def relaxed_phase(T, gamma, elastic):
    thermal = mode_count * gamma * k_B * T
    return minimize_scalar(
        lambda u: 0.5 * elastic * u**2 - thermal * np.log1p(u),
        bounds=(0, 0.3), method="bounded", options={"xatol": 1e-10})

relaxed_A = relaxed_phase(Tc, gamma_A, elastic_A)
relaxed_B = relaxed_phase(Tc, gamma_B, elastic_B)
coefficient_A = (mode_count * gamma_A)**2 / (2 * elastic_A)
coefficient_B = (mode_count * gamma_B)**2 / (2 * elastic_B)
# The quadratic estimate omits terms of relative order of the strain.
assert abs(-relaxed_A.fun / (coefficient_A * (k_B * Tc)**2) - 1) < 0.06
assert abs(-relaxed_B.fun / (coefficient_B * (k_B * Tc)**2) - 1) < 0.06
def expanded_difference(T):
    return (dE - k_B * T * L
            + relaxed_phase(T, gamma_B, elastic_B).fun
            - relaxed_phase(T, gamma_A, elastic_A).fun)

expanded_Tc = brentq(expanded_difference, 0.5 * Tc, 1.5 * Tc)
curvature = coefficient_B - coefficient_A
estimated_expanded_Tc = 2 * dE / k_B / (L + np.sqrt(L**2 + 4*curvature*dE))
assert abs(expanded_Tc / estimated_expanded_Tc - 1) < 0.02

# Quartic hardening of B's soft mode, with an effective mass of 16 u.
effective_mass_u = 16.0
quartic = 1.0e4  # eV/nm^4
soft_omega = modes_B[soft_index] * const.e / const.hbar
soft_stiffness = (effective_mass_u * const.atomic_mass * soft_omega**2
                  * 1e-18 / const.e)
def quartic_over_kT(strength):
    integral = quad(lambda x: np.exp(-x**2 / 2 - strength * x**4),
                    -12, 12, epsabs=1e-12, limit=200)[0]
    return -np.log(integral / np.sqrt(2 * np.pi))

small_strength = 1e-4
assert abs(quartic_over_kT(small_strength) / (3*small_strength) - 1) < 0.003
def quartic_energy(T):
    strength = quartic * k_B * T / soft_stiffness**2
    return k_B * T * quartic_over_kT(strength)

quartic_Tc = brentq(lambda T: dE - k_B*T*L + quartic_energy(T),
                    0.5 * Tc, 2 * Tc)
first_order_quartic = 3 * quartic * (k_B * Tc)**2 / soft_stiffness**2
soft_rms = np.sqrt(k_B * Tc / soft_stiffness)

# Surface energy of spherical grains, using A's formula volume.
grain_diameter = 10.0  # nm
surface_difference = 0.3  # J/m^2, sigma_A - sigma_B
grain_area = np.pi * (grain_diameter * 1e-9)**2
formula_units = np.pi * grain_diameter**3 / 6 / volume_A
surface_gain = grain_area * surface_difference / formula_units / const.e
surface_per_nm2 = surface_difference * 1e-18 / const.e
surface_formula = 6 * volume_A * surface_per_nm2 / grain_diameter
assert abs(surface_gain / surface_formula - 1) < 1e-12
surface_Tc = (dE - surface_gain) / (k_B * L)
critical_diameter = 6 * volume_A * surface_per_nm2 / dE

# Pressure and macroscopic-field shifts.
pressure = 1e9
pressure_gain = pressure * (volume_A - volume_B) * 1e-27 / const.e
pressure_Tc = (dE - pressure_gain) / (k_B * L)
field_MV_cm = 5.0
kappa_difference = 20.0
field_statvolt_cm = field_MV_cm * 1e6 / (const.c * 1e-6)
field_gain_erg = (volume_A * 1e-21 * kappa_difference
                  * field_statvolt_cm**2 / (8 * np.pi))
field_gain = field_gain_erg * 1e-7 / const.e
field_SI = field_MV_cm * 1e8
SI_gain = (0.5 * const.epsilon_0 * kappa_difference * field_SI**2
           * volume_A * 1e-27 / const.e)
assert abs(field_gain / SI_gain - 1) < 1e-6
field_Tc = (dE - field_gain) / (k_B * L)

# Direct parameter changes.
energy_step = 0.010
softened_modes = modes_B.copy()
softened_modes[soft_index] *= 0.9
softened_L = np.log(modes_A).sum() - np.log(softened_modes).sum()
softened_Tc = dE / (k_B * softened_L)
use_T, anneal_T = 400.0, 1300.0

print(f"Quadrature test: T_c grid {grid_Tc:.6f}, formula {formula_Tc:.6f}")
print(f"Soft valley, w_s/cQ=0.01: mean ln(w/cQ) = {valley_mean:.5f}")
print(f"Static energy difference = {dE*1e3:.1f} meV/f.u.")
for number, (a, b, ratio) in enumerate(zip(modes_A, modes_B, log_ratios), 1):
    print(f"Band {number}: A {a*1e3:.0f}, B {b*1e3:.0f} meV; ln(A/B) {ratio:.5f}")
print(f"Log sum L = {L:.5f}")
print(f"Classical T_c = {Tc:.1f} K = {Tc-const.zero_Celsius:.1f} deg C")
print(f"k_B T_c = {k_B*Tc*1e3:.2f} meV")
print(f"Transition entropy = {k_B*L*1e3:.5f} meV/K per f.u.")
for T in (use_T, anneal_T):
    print(f"F_B-F_A at {T:.0f} K: classical {(dE-k_B*T*L)*1e3:.2f} meV")
    print(f"  same, quantum: {quantum_difference(T)*1e3:.2f} meV")
print(f"T_c for dE -/+ {energy_step*1e3:.0f} meV: "
      f"{(dE-energy_step)/(k_B*L):.0f} / {(dE+energy_step)/(k_B*L):.0f} K")
print(f"B soft band lowered to {softened_modes[soft_index]*1e3:.1f} meV: "
      f"T_c {softened_Tc:.0f} K")
print(f"Sum of squared-energy differences = {square_difference*1e6:.0f} meV^2")
print(f"Zero-point change in dE = {zero_point_change*1e3:.2f} meV")
print(f"Quantum T_c = {quantum_Tc:.1f} K; estimated shift {quantum_shift:.2f} K")
print(f"Bulk modulus = {bulk_modulus/1e9:.0f} GPa")
print(f"Volumes A, B = {volume_A:.4f}, {volume_B:.4f} nm^3/f.u.")
print(f"Grueneisen parameters A, B = {gamma_A:.1f}, {gamma_B:.1f}")
print(f"Thermal strains at T_c: A {relaxed_A.x*100:.2f}, B {relaxed_B.x*100:.2f} %")
print(f"Expansion lowering: A {-relaxed_A.fun*1e3:.2f}, "
      f"B {-relaxed_B.fun*1e3:.2f} meV")
print(f"T_c with expansion = {expanded_Tc:.0f} K; "
      f"quadratic estimate {estimated_expanded_Tc:.0f} K")
print(f"Soft-mode effective mass = {effective_mass_u:.0f} u")
print(f"Soft stiffness = {soft_stiffness:.1f} eV/nm^2")
print(f"Soft-mode harmonic rms displacement at T_c = {soft_rms:.4f} nm")
print(f"Quartic coefficient = {quartic:.0f} eV/nm^4")
print(f"Quartic F shift at T_c: integral {quartic_energy(Tc)*1e3:.2f}, "
      f"first order {first_order_quartic*1e3:.2f} meV")
print(f"T_c with quartic soft mode = {quartic_Tc:.0f} K")
print(f"Grain diameter = {grain_diameter:.0f} nm; "
      f"surface difference {surface_difference:.1f} J/m^2")
print(f"Surface gain = {surface_gain*1e3:.2f} meV; T_c {surface_Tc:.0f} K")
print(f"Diameter at which surface-corrected dE is zero = {critical_diameter:.2f} nm")
print(f"Pressure {pressure/1e9:.0f} GPa: gain {pressure_gain*1e3:.2f} meV; "
      f"T_c {pressure_Tc:.0f} K")
print(f"Field {field_MV_cm:.0f} MV/cm, kappa difference {kappa_difference:.0f}")
print(f"Field gain = {field_gain*1e3:.2f} meV; T_c {field_Tc:.0f} K")
print("all assertions hold")
```

Output:

```
Quadrature test: T_c grid 2.870972, formula 2.870972
Soft valley, w_s/cQ=0.01: mean ln(w/cQ) = -0.33318
Static energy difference = 70.0 meV/f.u.
Band 1: A 16, B 15 meV; ln(A/B) 0.06454
Band 2: A 20, B 19 meV; ln(A/B) 0.05129
Band 3: A 26, B 20 meV; ln(A/B) 0.26236
Band 4: A 32, B 30 meV; ln(A/B) 0.06454
Band 5: A 40, B 38 meV; ln(A/B) 0.05129
Band 6: A 48, B 46 meV; ln(A/B) 0.04256
Band 7: A 58, B 56 meV; ln(A/B) 0.03509
Band 8: A 68, B 66 meV; ln(A/B) 0.02985
Band 9: A 80, B 82 meV; ln(A/B) -0.02469
Log sum L = 0.57684
Classical T_c = 1408.2 K = 1135.1 deg C
k_B T_c = 121.35 meV
Transition entropy = 0.04971 meV/K per f.u.
F_B-F_A at 400 K: classical 50.12 meV
  same, quantum: 48.94 meV
F_B-F_A at 1300 K: classical 5.38 meV
  same, quantum: 5.01 meV
T_c for dE -/+ 10 meV: 1207 / 1609 K
B soft band lowered to 18.0 meV: T_c 1191 K
Sum of squared-energy differences = 986 meV^2
Zero-point change in dE = -8.00 meV
Quantum T_c = 1401.4 K; estimated shift -6.81 K
Bulk modulus = 200 GPa
Volumes A, B = 0.0350, 0.0335 nm^3/f.u.
Grueneisen parameters A, B = 1.2, 1.5
Thermal strains at T_c: A 2.91, B 3.78 %
Expansion lowering: A 19.10, B 30.91 meV
T_c with expansion = 1227 K; quadratic estimate 1220 K
Soft-mode effective mass = 16 u
Soft stiffness = 153.1 eV/nm^2
Soft-mode harmonic rms displacement at T_c = 0.0282 nm
Quartic coefficient = 10000 eV/nm^4
Quartic F shift at T_c: integral 12.01, first order 18.85 meV
T_c with quartic soft mode = 1761 K
Grain diameter = 10 nm; surface difference 0.3 J/m^2
Surface gain = 39.32 meV; T_c 617 K
Diameter at which surface-corrected dE is zero = 5.62 nm
Pressure 1 GPa: gain 9.36 meV; T_c 1220 K
Field 5 MV/cm, kappa difference 20
Field gain = 4.84 meV; T_c 1311 K
all assertions hold
```
